# Allowed metallic-tube fraction for 90 percent yield of a nanotube chip: test program

```python
"""Allowed metallic fraction of nanotubes for a required chip yield.

Result under test: if a chip has M distinct, independent tubes and works
only when none is metallic, then yield = (1-p)**M and the largest allowed
metallic probability is p = 1 - yield**(1/M), close to -ln(yield)/M.
M = (transistors) * (tubes per transistor).
Also tested: the one-third metallic rule, the leakage of semiconducting
and metallic tubes, and the effects left out of the simple yield model.
Energies are in eV, lengths in nm, temperatures in K.
"""
import itertools
import math
import mpmath as mp
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import expm

mp.mp.dps = 50
rng = np.random.default_rng(12345)

transistors = 10**8
tubes_each = 6
target = 0.90
tubes = transistors * tubes_each


def allowed_fraction(chip_yield, distinct_tubes):
    return -math.expm1(math.log(chip_yield) / distinct_tubes)


def enumerated_yield(wiring, tube_count, p):
    """Sum the probabilities of all tube states in which every transistor works."""
    total = 0.0
    for state in itertools.product((0, 1), repeat=tube_count):
        if all(not any(state[t] for t in device) for device in wiring):
            bad = sum(state)
            total += p**bad * (1 - p)**(tube_count - bad)
    return total


# Yield law: explicit enumeration, separate tubes and shared tubes
separate = [(0, 1, 2), (3, 4, 5), (6, 7, 8), (9, 10, 11)]
shared = [(0, 1, 2), (0, 1, 2), (3, 4, 5), (3, 4, 5)]
assert abs(enumerated_yield(separate, 12, allowed_fraction(target, 12))
           - target) < 1e-12
assert abs(enumerated_yield(shared, 6, allowed_fraction(target, 6))
           - target) < 1e-12

# Yield law: random chips of 100 transistors with six tubes each
chips = 20000
p_small = allowed_fraction(target, 600)
metallic = rng.random((chips, 100, 6), dtype=np.float32) < p_small
sampled_yield = np.mean(~metallic.any(axis=2).any(axis=1))
sampling_error = math.sqrt(target * (1 - target) / chips)
assert abs(sampled_yield - target) < 4 * sampling_error
del metallic

# Full-size chip in high precision, and the error of the logarithmic estimate
p_allowed = allowed_fraction(target, tubes)
p_log = -math.log(target) / tubes
p_union = (1 - target) / tubes
assert abs(mp.power(1 - mp.mpf(p_allowed), tubes) - target) < 1e-12
x = -mp.log(mp.mpf(target)) / tubes
p_precise = 1 - mp.power(mp.mpf(target), mp.mpf(1) / tubes)
log_error = float((x - p_precise) / p_precise)
assert abs(log_error / (p_log / 2) - 1) < 1e-6
yield_union = float(mp.power(1 - mp.mpf(p_union), tubes))
assert yield_union > target

# Tube bands by zone folding of the nearest-neighbour graphene bands
hopping = 2.7
bond = 0.142


def diameter(n1, n2):
    return math.sqrt(3) * bond * math.sqrt(n1*n1 + n1*n2 + n2*n2) / math.pi


def folded_gap(n1, n2, points):
    """Smallest gap on the allowed lines n1*phase1 + n2*phase2 = 2*pi*line."""
    phase2 = 2 * np.pi * np.arange(points) / points
    line = np.arange(n1)[:, None]
    phase1 = (2 * np.pi * line - n2 * phase2) / n1
    size = np.abs(1 + np.exp(1j * phase1) + np.exp(1j * phase2))
    return 2 * hopping * size.min()


def band_gap(n1, n2, points=900):
    """Larger index first: same gap by mirror symmetry, both phases finely sampled."""
    return folded_gap(max(n1, n2), min(n1, n2), points)


for pair in ((1, 12), (3, 14)):
    dense_gap = folded_gap(pair[0], pair[1], 90000)
    assert abs(band_gap(*pair) / dense_gap - 1) < 5e-3

kinds = 0
metal_kinds = 0
worst_gap_error = 0.0
for n1 in range(1, 41):
    for n2 in range(0, 41):
        d = diameter(n1, n2)
        if 0.8 <= d <= 2.4:
            gap_here = band_gap(n1, n2)
            is_metal = gap_here < 1e-6
            assert is_metal == ((n1 - n2) % 3 == 0)
            kinds += 1
            metal_kinds += is_metal
            if not is_metal:
                error = abs(gap_here / (2 * hopping * bond / d) - 1)
                worst_gap_error = max(worst_gap_error, error)
metal_share = metal_kinds / kinds
assert abs(metal_share - 1 / 3) < 0.02
assert worst_gap_error < 0.05  # the simple gap law omits band warping

# Leakage of the example tube, small-bias ballistic conductance, taking full
# transmission outside the gap and none inside it
d_tube = diameter(17, 0)
gap = band_gap(17, 0, 9000)
gap_simple = 2 * hopping * bond / d_tube
boltzmann = const.k / const.e
g_on = 4 * const.e**2 / const.h * 1e6


def off_fraction(energy_gap, temperature):
    return 2 / (1 + math.exp(energy_gap / (2 * boltzmann * temperature)))


def thermal_weight(energy, temperature):
    kt = boltzmann * temperature
    return 1 / (4 * kt * math.cosh(energy / (2 * kt))**2)


for temperature in (300, 358):
    kt = boltzmann * temperature
    integral = 2 * quad(thermal_weight, gap / 2, gap / 2 + 40 * kt,
                        args=(temperature,), epsabs=1e-16, epsrel=1e-9)[0]
    assert abs(integral / off_fraction(gap, temperature) - 1) < 1e-6
off_300 = off_fraction(gap, 300)
off_358 = off_fraction(gap, 358)
ratio_one_metal = tubes_each / (1 + (tubes_each - 1) * off_300)
small_gap = 0.030
ratio_small_gap = 1 / off_fraction(small_gap, 300)
assert ratio_one_metal < 10 < 1000 < 1 / off_358

# Tunnelling through a channel whose full gap starts abruptly at gapless leads
channel = 20.0
half_gap = gap / 2
hbar_v = 1.5 * hopping * bond


def transmission(energy, length):
    kappa = math.sqrt(half_gap**2 - energy**2) / hbar_v
    factor = half_gap**2 / (half_gap**2 - energy**2)
    return 1 / (1 + factor * math.sinh(kappa * length)**2)


sigma_x = np.array([[0, 1], [1, 0]], dtype=complex)
sigma_z = np.diag([1, -1]).astype(complex)
for energy in (0.0, 0.6 * half_gap, 0.95 * half_gap):
    for length in (3.0, 10.0):
        generator = 1j * sigma_z @ (energy * np.eye(2) - half_gap * sigma_x)
        transfer = expm(generator * length / hbar_v)
        numeric = 1 / abs(transfer[1, 1])**2
        assert abs(numeric / transmission(energy, length) - 1) < 1e-7
tunnel_part = 2 * quad(
    lambda energy: transmission(energy, channel) * thermal_weight(energy, 300),
    0, half_gap, epsabs=1e-16, epsrel=1e-7, limit=200)[0]
tunnel_ratio = tunnel_part / off_300
assert tunnel_ratio < 0.1

# Sorting before placement: each pass divides the metallic odds by 100
odds_factor = 0.5 / (p_allowed / (1 - p_allowed))
passes = math.ceil(math.log(odds_factor) / math.log(100))
metal_left, semi_left, counted = 1 / 3, 2 / 3, 0
while metal_left / (metal_left + semi_left) > p_allowed:
    metal_left /= 100
    counted += 1
assert counted == passes

# Perfect removal after placement leaves some transistors with no tube
empty_removed = transistors * (1 / 3)**tubes_each
trial = 10**6
all_metal = np.sum((rng.random((trial, tubes_each)) < 1 / 3).all(axis=1))
expected = trial * empty_removed / transistors
assert abs(all_metal - expected) < 4 * math.sqrt(expected)

# Tubes shared by blocks of ten transistors
block = 10
p_shared = allowed_fraction(target, tubes // block)

# Poisson number of tubes: metallic survival factor and empty transistors
for p_test in (0.02, 0.3):
    series = sum(math.exp(-tubes_each) * tubes_each**k / math.factorial(k)
                 * (1 - p_test)**k for k in range(80))
    assert abs(series - math.exp(-tubes_each * p_test)) < 1e-12
empty_poisson = transistors * math.exp(-tubes_each)
sampled_empty = np.sum(rng.poisson(tubes_each, trial) == 0)
expected = trial * math.exp(-tubes_each)
assert abs(sampled_empty - expected) < 4 * math.sqrt(expected)
mean_needed = -math.log(allowed_fraction(target, transistors))
assert abs(mp.power(1 - mp.exp(-mp.mpf(mean_needed)), transistors)
           - target) < 1e-10

# Exponential spread of the metallic probability from chip to chip
p_spread = (1 / target - 1) / tubes
spread_yield = quad(
    lambda t: math.exp(-t + tubes * math.log1p(-p_spread * t)), 0, 60)[0]
assert abs(spread_yield - target) < 1e-7

# A supply with one metallic tube per million
p_million = 1e-6
metal_million = tubes * p_million
log_yield_million = tubes * math.log1p(-p_million) / math.log(10)

print(f"transistors on the chip: {transistors:.0e}")
print(f"tubes per transistor: {tubes_each}")
print(f"tubes on the chip: {tubes:.1e}")
print(f"required yield: {target:.2f}")
print(f"minus ln(yield): {-math.log(target):.5f}")
print(f"allowed metallic fraction: {p_allowed:.4e}")
print(f"same, metallic tubes per billion: {p_allowed * 1e9:.4f}")
print(f"one metallic tube allowed in: {1 / p_allowed:.3e} tubes")
print(f"relative error of logarithmic estimate: {log_error:.2e}")
print(f"union-bound fraction: {p_union:.4e}")
print(f"yield at union-bound fraction: {yield_union:.5f}")
print(f"mean metallic tubes per chip: {tubes * p_allowed:.5f}")
print(f"sampled yield, 100-transistor chips: {sampled_yield:.4f}")
print(f"its expected standard error: {sampling_error:.4f}")
print(f"allowed fraction for those chips: {p_small:.4e}")
print(f"chiralities counted, 0.8 to 2.4 nm: {kinds}")
print(f"metallic share of chiralities: {metal_share:.4f}")
print(f"largest relative error of simple gap law: {worst_gap_error:.3f}")
print(f"hopping energy: {hopping:.1f} eV")
print(f"bond length: {bond:.3f} nm")
print(f"diameter of (17,0) tube: {d_tube:.3f} nm")
print(f"its zone-folding gap: {gap:.3f} eV")
print(f"its gap from simple law: {gap_simple:.3f} eV")
print(f"on-conductance per tube: {g_on:.1f} microsiemens")
print(f"thermal energy at 300 K: {boltzmann * 300:.5f} eV")
print(f"on/off ratio, no metallic tube, 300 K: {1 / off_300:.3e}")
print(f"on/off ratio, no metallic tube, 358 K: {1 / off_358:.3e}")
print(f"on/off ratio, one metallic of six, 300 K: {ratio_one_metal:.3f}")
print(f"small gap tried: {small_gap * 1000:.0f} meV")
print(f"on/off ratio of small-gap tube, 300 K: {ratio_small_gap:.2f}")
print(f"channel length: {channel:.0f} nm")
print(f"hbar times band velocity: {hbar_v:.3f} eV nm")
print(f"midgap tunnelling probability: {transmission(0, channel):.2e}")
print(f"tunnelling/reflectionless over-barrier leakage, 300 K: {tunnel_ratio:.2e}")
print(f"needed reduction of metallic odds: {odds_factor:.3e}")
print(f"sorting passes at factor 100 each: {passes}")
print(f"empty transistors after in-place removal: {empty_removed:.3e}")
print(f"transistors per shared-tube block: {block}")
print(f"allowed fraction with shared tubes: {p_shared:.4e}")
print(f"empty transistors, Poisson mean 6: {empty_poisson:.3e}")
print(f"Poisson mean for 90% without empties: {mean_needed:.2f}")
print(f"allowed mean fraction, exponential spread: {p_spread:.4e}")
print(f"metallic tubes per chip at p = 1e-6: {metal_million:.0f}")
print(f"log10 of yield at p = 1e-6: {log_yield_million:.1f}")
print("checks complete")
```

Running it gives:

```
transistors on the chip: 1e+08
tubes per transistor: 6
tubes on the chip: 6.0e+08
required yield: 0.90
minus ln(yield): 0.10536
allowed metallic fraction: 1.7560e-10
same, metallic tubes per billion: 0.1756
one metallic tube allowed in: 5.695e+09 tubes
relative error of logarithmic estimate: 8.78e-11
union-bound fraction: 1.6667e-10
yield at union-bound fraction: 0.90484
mean metallic tubes per chip: 0.10536
sampled yield, 100-transistor chips: 0.8976
its expected standard error: 0.0021
allowed fraction for those chips: 1.7559e-04
chiralities counted, 0.8 to 2.4 nm: 508
metallic share of chiralities: 0.3366
largest relative error of simple gap law: 0.027
hopping energy: 2.7 eV
bond length: 0.142 nm
diameter of (17,0) tube: 1.331 nm
its zone-folding gap: 0.586 eV
its gap from simple law: 0.576 eV
on-conductance per tube: 155.0 microsiemens
thermal energy at 300 K: 0.02585 eV
on/off ratio, no metallic tube, 300 K: 4.182e+04
on/off ratio, no metallic tube, 358 K: 6.667e+03
on/off ratio, one metallic of six, 300 K: 5.999
small gap tried: 30 meV
on/off ratio of small-gap tube, 300 K: 1.39
channel length: 20 nm
hbar times band velocity: 0.575 eV nm
midgap tunnelling probability: 5.64e-09
tunnelling/reflectionless over-barrier leakage, 300 K: 3.01e-03
needed reduction of metallic odds: 2.847e+09
sorting passes at factor 100 each: 5
empty transistors after in-place removal: 1.372e+05
transistors per shared-tube block: 10
allowed fraction with shared tubes: 1.7560e-09
empty transistors, Poisson mean 6: 2.479e+05
Poisson mean for 90% without empties: 20.67
allowed mean fraction, exponential spread: 1.8519e-10
metallic tubes per chip at p = 1e-6: 600
log10 of yield at p = 1e-6: -260.6
checks complete
```
